# Oxide Area and Maximum Operating Voltage at Fixed Breakdown Lifetime, part 1

(Sections cited here and not found follow in the second part.)

## First half: from defects to the area law for voltage

### 1. The situation

A gate oxide about 2 nm thick is to carry a voltage for ten years. Nobody can wait ten years for the answer, so small capacitors are stressed at a higher voltage, where they break down within minutes or hours. The product differs from the capacitors in three ways: it runs at a lower voltage, it must last far longer, and it contains much more gate oxide. Moreover, a typical capacitor fails by definition in the middle of its distribution, whereas only a very small fraction of products may fail.

The question is how the highest permissible voltage depends on the oxide area $A$ when the required lifetime $t$ and the permitted failure fraction $F$ are held fixed. The answer has the form

$$
V_{\max}\propto A^{-1/(n\beta)} ,
$$

where $\beta$ measures how narrowly breakdown times are distributed and $n$ measures how strongly voltage shortens life. Both will be defined below, together with the conditions under which the law holds.

Throughout, $V$ is a constant gate voltage, taken positive. Failure means the first breakdown anywhere in the oxide. Temperature, oxide thickness and the criterion used to detect breakdown are the same in the test and in use. Engineering units are used: V, s and cm².

### 2. A model of the first breakdown

Stress creates defects in the oxide. In the percolation picture, breakdown occurs when defects form a connected path from one electrode to the other. The simplest version divides the oxide into cubic cells of side $a$. There are

$$
N=\frac{A}{a^2}
$$

columns, each with $m$ cells between the electrodes. Only straight columns count as paths. A cell that has become defective stays defective, and different cells are statistically independent.

Let $\lambda(t)$ be the probability that a given cell is defective by time $t$. We take

$$
\lambda(t)=1-e^{-u},\qquad u=\left(\frac{t}{\tau}\right)^{\alpha}.
$$

The time $\tau$ sets the rate of damage, and $\alpha>0$ sets how damage grows with time. At early times $\lambda\approx(t/\tau)^\alpha$, and at late times $\lambda$ approaches one without exceeding it.

A column is a breakdown path if all its $m$ cells are defective. Independence gives this the probability $\lambda^m$, so the column survives with probability $1-\lambda^m$. The device survives only if all $N$ columns survive. Therefore

$$
1-F=(1-\lambda^m)^N .
$$

This is the weakest-link property: one failed column is enough, however sound the rest of the oxide may be.

### 3. The Weibull distribution as a limit

Define the cumulative hazard

$$
H=-\ln(1-F).
$$

It is convenient because products of survival probabilities become sums of hazards. For small $F$ it is nearly equal to $F$, since $-\ln(1-F)=F+F^2/2+\dots$.

Taking the logarithm of the survival probability in the cell model gives

$$
H=-N\ln(1-\lambda^m)=N\left(\lambda^m+\tfrac12\lambda^{2m}+\dots\right).
$$

We also expand $\lambda$ for small $u$:

$$
\lambda=1-e^{-u}=u-\tfrac12u^2+\dots,
\qquad
\lambda^m=u^m\left(1-\tfrac{m}{2}u+\dots\right).
$$

To leading order in $u$, then,

$$
H\approx Nu^m=N\left(\frac{t}{\tau}\right)^{m\alpha}.
$$

Now set

$$
\beta=m\alpha,\qquad \eta=\tau N^{-1/\beta}.
$$

Since $\eta^{-\beta}=N\tau^{-\beta}$, the hazard becomes $H=(t/\eta)^\beta$, and

$$
F(t)=1-\exp\left[-\left(\frac{t}{\eta}\right)^\beta\right].
$$

This is the Weibull distribution. At $t=\eta$ the failure fraction is $1-e^{-1}=0.632$, so $\eta$ is the 63.2 % lifetime. The number $\beta$ is called the Weibull slope because

$$
\ln H=\beta\ln t-\beta\ln\eta
$$

is a straight line of slope $\beta$ when $\ln H$ is plotted against $\ln t$. A large $\beta$ means that nearly identical devices fail at nearly the same time. In this model, with $\alpha$ fixed, a thinner oxide has fewer cells per column and hence a smaller $\beta$.

The approximation needs $u\ll1$ at the times of interest. From $H\approx Nu^m$,

$$
u\approx\left(\frac{H}{N}\right)^{1/m}.
$$

A large device therefore breaks down while the fraction of defective cells is still small: with so many columns, one of them fills early. If $a=1$ nm, a capacitor of $10^{-4}$ cm² has $N=10^{-4}/10^{-14}=10^{10}$ columns. With $m=2$ and $H=1$, this gives $u\approx10^{-5}$. The correction to $H$, of relative size $mu/2$, is then also about $10^{-5}$.

### 4. How area changes the lifetime

Let $A_0$ be the area of the test capacitor. Consider a device made of $k$ such areas, under the same stress. If the areas fail independently and have the same statistics, the device survives with probability

$$
1-F(kA_0)=[1-F(A_0)]^k .
$$

Taking minus the logarithm gives $H(kA_0)=kH(A_0)$. The cell model gives the same proportionality for any area containing many columns, because $H$ contains the factor $N=A/a^2$. Hence

$$
H(A,t)=\frac{A}{A_0}\left(\frac{t}{\eta}\right)^\beta ,
$$

where from now on $\eta$ always denotes the 63.2 % lifetime of the **reference area** $A_0$. The 63.2 % lifetime of area $A$ follows from $H=1$:

$$
\left(\frac{t_{63}}{\eta}\right)^\beta=\frac{A_0}{A}
\quad\Longrightarrow\quad
t_{63}(A)=\eta\left(\frac{A}{A_0}\right)^{-1/\beta}.
$$

On the plot of $\ln H$ against $\ln t$, a larger area raises the line by $\ln(A/A_0)$. Because the line has slope $\beta$, this equals a shift to shorter times by $\ln(A/A_0)/\beta$. A small $\beta$ thus makes area expensive. In the opposite limit, $\beta\to\infty$, all patches fail at the same time and adding more of them costs nothing.

The area law can be tested by simulating the filling of cells without using the Weibull formula. For this we need two properties of a Weibull variable. If $w=(t/\eta)^\beta$, then $w$ has survival probability $e^{-w}$, and

$$
\ln t=\ln\eta+\frac{1}{\beta}\ln w .
$$

First, the mean of $\ln w$ is a fixed number, so a change of area shifts the mean of $\ln t$ by the change of $\ln t_{63}$. Second, the moments $\langle w^s\rangle=\int_0^\infty w^s e^{-w}dw=\Gamma(1+s)$ generate the statistics of $\ln w$. Its variance is the second derivative of $\ln\Gamma(1+s)$ at $s=0$, which is $\pi^2/6$. The standard deviation of $\ln t$ is therefore $\pi/(\sqrt6\,\beta)$.

In the simulation, $m=2$ and $\alpha=0.7$, so that $\beta=1.4$ is expected. Two sets of 4000 devices had 400 and 6400 columns per device. The sixteenfold larger area lowered the mean of $\ln t$ by 1.996, against the predicted $\ln16/1.4=1.980$. The standard error of the simulated shift is about 0.02. The spread of $\ln t$ in the larger devices gave $\beta=1.397$. Both results lie within sampling error of the derivation. The smaller devices are not fully in the Weibull limit, however: with 400 columns $u\approx0.05$ at breakdown, and the full cell formula predicts a shift of 2.004 rather than 1.980, a difference about as large as the standard error. The simulation therefore confirms the area law to one or two per cent.

### 5. How voltage changes the lifetime

The lifetime voltage exponent is defined by

$$
n=-\frac{d\ln\eta}{d\ln V}.
$$

The minus sign makes $n$ positive, since a higher voltage shortens life. If $n$ is constant between the stress voltage $V_0$ and the operating voltage, integration from $V_0$ to $V$ gives

$$
\ln\frac{\eta(V)}{\eta_0}=-n\ln\frac{V}{V_0},
\qquad
\eta(V)=\eta_0\left(\frac{V}{V_0}\right)^{-n},
$$

with $\eta_0=\eta(V_0)$. In the cell model this means that voltage changes the damage time as $\tau\propto V^{-n}$. Since $\eta=\tau N^{-1/\beta}$, the device lifetime inherits the same power, provided that $m$, $\alpha$ and the cell size do not depend on voltage.

The power law is an empirical assumption here; the cell model does not derive it. Its strength is easily seen. With $n=44$, raising the voltage by 1 % multiplies the lifetime by $1.01^{-44}\approx0.65$.

### 6. Solving for the maximum voltage

Combining the area and voltage laws gives the hazard at time $t$:

$$
H=\frac{A}{A_0}\left(\frac{t}{\eta_0}\right)^\beta
\left(\frac{V}{V_0}\right)^{n\beta}.
$$

The last exponent is $n\beta$ because $\eta$ is proportional to $V^{-n}$, stands in the denominator, and is then raised to the power $\beta$.

Let $F$ now be the permitted failure fraction, and write

$$
h=-\ln(1-F)
$$

for the permitted hazard. For positive $n$ and $\beta$, $H$ rises steadily with $V$, from zero to infinity. There is thus one voltage at which $H=h$; all lower voltages meet the requirement and all higher ones violate it. That voltage is $V_{\max}$. Setting $H=h$ and isolating the voltage,

$$
\left(\frac{V_{\max}}{V_0}\right)^{n\beta}
=h\,\frac{A_0}{A}\left(\frac{\eta_0}{t}\right)^\beta .
$$

The positive root of order $n\beta$ is

$$
V_{\max}=V_0
\left(\frac{\eta_0}{t}\right)^{1/n}
\left(\frac{hA_0}{A}\right)^{1/(n\beta)} .
$$

With $t$, $F$ and the reference data fixed, the area appears only in the last factor. This proves

$$
V_{\max}\propto A^{-1/(n\beta)},
\qquad
\frac{d\ln V_{\max}}{d\ln A}=-\frac{1}{n\beta}.
$$

The two parameters enter in two stages. An increase in area shortens life by the power $1/\beta$. To regain that life, the voltage must fall by the power $1/n$ of the lost factor. The product $n\beta$ results from doing one after the other.

The formula also shows that area and permitted hazard enter only as $A/h$. At small $F$, where $h\approx F$, allowing ten times fewer failures costs the same voltage as ten times more area.

### 7. A worked example

The following values are rough but typical in size for a 2 nm SiO₂ gate oxide at 398 K: $\beta=1.4$, $n=44$, and $\eta_0=1000$ s at $V_0=3.0$ V for $A_0=10^{-4}$ cm². The product has a total gate area $A=0.1$ cm². At most a fraction $F=10^{-4}$ may fail in ten years, which is $t=3.156\times10^8$ s.

Here $n\beta=61.6$ and $1/(n\beta)=0.01623$. The logarithm of the result separates the three costs:

$$
\ln\frac{V_{\max}}{V_0}
=-\frac{\ln(t/\eta_0)}{n}
-\frac{\ln(1/h)}{n\beta}
-\frac{\ln(A/A_0)}{n\beta}.
$$

With $h=1.00005\times10^{-4}$, the numbers are

$$
\ln\frac{V_{\max}}{V_0}
=-\frac{12.662}{44}-\frac{9.210}{61.6}-\frac{6.908}{61.6}
=-0.2878-0.1495-0.1121=-0.5494 .
$$

Thus $V_{\max}=3.0\,e^{-0.5494}=1.73$ V. Without the last term, the test area itself would be allowed 1.94 V. The thousandfold area lowers the permissible voltage by a factor 0.894, or about 0.21 V. Each decade of area multiplies it by $10^{-0.01623}=0.963$, a loss of 3.7 %.

The cell model provides a test of the approximation and the algebra. With $a=1$ nm, $m=2$ and $\alpha=0.7$, its damage time was fixed by requiring $F=1-e^{-1}$ at 1000 s, 3.0 V and $10^{-4}$ cm². Its full survival formula was then solved numerically for the ten-year voltage at six areas from $10^{-5}$ to 1 cm². Each root agreed with the derived $V_{\max}$ to within one part in $10^5$. The test takes $\tau\propto V^{-n}$ as given, so it says nothing about whether a real oxide follows that law.

## Second half: consequences, limits and errors

### 8. Symbols and results carried over

The gate voltage is $V$, the oxide area $A$, and the required lifetime $t$. The permitted failure fraction is $F$, with $h=-\ln(1-F)$. A reference area $A_0$ has the 63.2 % lifetime $\eta(V)$, equal to $\eta_0$ at the stress voltage $V_0$. The Weibull slope is $\beta$, and $n=-d\ln\eta/d\ln V$. In the cell model, $N$ columns of $m$ cells fill with defects, $\lambda=1-e^{-u}$ is the probability that a cell is defective, and $u=(t/\tau)^\alpha$ with $\beta=m\alpha$.

For constant $n$ and $\beta$, the cumulative hazard and the maximum voltage are

$$
H=\frac{A}{A_0}\left(\frac{t}{\eta_0}\right)^\beta
\left(\frac{V}{V_0}\right)^{n\beta},
\qquad
V_{\max}=V_0\left(\frac{\eta_0}{t}\right)^{1/n}
\left(\frac{hA_0}{A}\right)^{1/(n\beta)} .
$$

The example has $\beta=1.4$, $n=44$, $V_0=3.0$ V, $\eta_0=1000$ s, $A_0=10^{-4}$ cm², $A=0.1$ cm², $F=10^{-4}$ and $t=10$ years. It gives 1.937 V for the test area and 1.732 V for the product. The third decimal is kept only to compare variants of the calculation.

### 9. The price of leaving out the area

Suppose the product is run at 1.937 V, the voltage that would be correct for the test area. At that voltage the test area has hazard $h$ after ten years. The product has hazard $hA/A_0$, so its failure fraction is

$$
F'=1-e^{-hA/A_0}=1-(1-F)^{A/A_0}.
$$

With $A/A_0=1000$, this is $1-e^{-0.1000}=0.095$. Instead of one product in ten thousand, nearly one in ten fails.

The time $t'$ at which the product reaches the permitted fraction follows from equating hazards at the same voltage:

$$
\frac{A}{A_0}\left(\frac{t'}{\eta}\right)^\beta
=\left(\frac{t}{\eta}\right)^\beta
\quad\Longrightarrow\quad
t'=t\left(\frac{A}{A_0}\right)^{-1/\beta}.
$$

The reduction factor is $1000^{1/1.4}=139$, so ten years become 0.072 years, or about 26 days. The contrast with the modest voltage change is due to the large $n$: the voltage ratio 0.8939 regains the lost factor because $0.8939^{-44}\approx139$.

For constant $n$ and $\beta$, the maximum voltage follows $V_{\max}\propto A^{-1/(n\beta)}$, and in the example, leaving out the area raises the ten-year failure fraction from one in ten thousand to nearly one in ten. It remains to see how the result changes with a spread between chips, a varying voltage exponent, early failures, very small devices and errors in the input data, and how the model compares with a real gate oxide.
